# Finger grid on a heterojunction cell: resistive loss, shading loss and optimum pitch

## Geometry, conventions and the claim

The front of my model cell is an ITO sheet of sheet resistance $\rho_{sh}$ with straight parallel fingers of printed low-temperature paste. The symbols are:

- $s$: pitch, centre to centre
- $w$: finger width
- $L$: finger length from the busbar to the point where the finger current is zero (a free end, or halfway between two busbars)
- $r$: line resistance of a finger, in ohms per unit length
- $\rho_c$: specific resistance of the contact between paste and ITO, in ohms times area
- $J_{mp}$, $V_{mp}$: current density and voltage at maximum power of the same cell without grid losses

The repeating patch is one finger with half a pitch on each side, so its area is $sL$. I refer every loss to the power $J_{mp}V_{mp}\,sL$ of that patch without shading or resistance. Each loss is kept to first order, and products of losses are dropped. In particular, the resistive terms use the full pitch $s$ as the collecting width instead of $s-w$.

The four fractional losses I want to derive are

$$
f_{sheet}=\frac{\rho_{sh}s^2J_{mp}}{12V_{mp}},\quad
f_{finger}=\frac{r\,sL^2J_{mp}}{3V_{mp}},\quad
f_{contact}=\frac{\rho_c\,sJ_{mp}}{wV_{mp}},\quad
f_{shade}=\frac{w}{s}.
$$

With sheet and shading loss alone, the best pitch $s_0$ should obey

$$
s_0^3=\frac{6wV_{mp}}{\rho_{sh}J_{mp}} .
$$

For all four terms I write

$$
f(s)=\alpha s^2+Bs+\frac{w}{s},\qquad
\alpha=\frac{\rho_{sh}J_{mp}}{12V_{mp}},\qquad
B=\frac{J_{mp}}{V_{mp}}\left(\frac{rL^2}{3}+\frac{\rho_c}{w}\right),
$$

and call the best pitch $s_1$. The width $w$ and the line resistance $r$ stay fixed while I vary $s$.

## Route one: count the heat, then differentiate

Here I hold the current fixed. Every illuminated part of the junction delivers $J_{mp}$, and the area mean of the junction voltage is $V_{mp}$. The junction then generates the reference power, apart from the shaded strip, and the terminals receive what is left after Joule heating.

**Sheet.** Midway between two fingers the lateral current is zero by symmetry. At a distance $x$ from that midline, the sheet carries a current $J_{mp}x$ per unit finger length. A strip of width $dx$ has resistance $\rho_{sh}\,dx$ for a unit length along the finger. Each finger is fed from two sides, so the heat per unit finger length is

$$
2\int_0^{s/2}\rho_{sh}(J_{mp}x)^2dx
=2\rho_{sh}J_{mp}^2\,\frac{(s/2)^3}{3}
=\frac{\rho_{sh}s^3J_{mp}^2}{12}.
$$

Division by the reference power per unit length, $J_{mp}V_{mp}s$, gives $f_{sheet}$.

**Finger.** I measure $y$ from the current-free end. The finger has collected $J_{mp}sy$ by the time it reaches $y$, so

$$
\int_0^L r(J_{mp}sy)^2dy=\frac{L^3r(J_{mp}s)^2}{3}.
$$

Division by $J_{mp}V_{mp}sL$ gives $f_{finger}$.

**Contact.** A current $J_{mp}s$ per unit length crosses an area $w$ per unit length. I take it as spread evenly over the width, so the contact resistance for unit length is $\rho_c/w$. The heat per unit length is $(J_{mp}s)^2\rho_c/w$, and division by $J_{mp}V_{mp}s$ gives $f_{contact}$.

**Shading.** The strip under the metal is taken to deliver no net current. The patch loses the fraction $w/s$ of its area, and with it the same fraction of its power.

**Optimum.** The derivative of the sum is

$$
f'(s)=2\alpha s+B-\frac{w}{s^2},\qquad f''(s)=2\alpha+\frac{2w}{s^3}>0 .
$$

The function is strictly convex for $s>0$, and it grows without bound at both ends of the range. It therefore has one minimum, at the positive root of

$$
2\alpha s_1^3+Bs_1^2=w .
$$

For $B=0$ this becomes $s_0^3=w/(2\alpha)$. Inserting $\alpha$,

$$
s_0^3=\frac{w}{2}\,\frac{12V_{mp}}{\rho_{sh}J_{mp}}=\frac{6wV_{mp}}{\rho_{sh}J_{mp}} .
$$

When $B>0$, the cubic gives $2\alpha s_1^3=w-Bs_1^2<w$, so $s_1<s_0$. Finger and contact resistance pull the fingers closer together. Dividing the cubic by $s_1$ turns it into a balance of losses:

$$
f_{shade}=2f_{sheet}+f_{finger}+f_{contact}\qquad\text{at } s=s_1 .
$$

The sheet loss counts twice because it grows quadratically with pitch.

## Route two: solve for the potential, then compare pitches

Now I hold the terminal voltage fixed and ask how much current is lost. No Joule integral enters.

**From voltage drop to power loss.** Let the junction have a smooth characteristic $j(V)$, with $j(V_{mp})=J_{mp}$. Maximum power without grid losses requires

$$
\frac{d(Vj)}{dV}\bigg|_{V_{mp}}=J_{mp}+V_{mp}\,j'(V_{mp})=0
\quad\Longrightarrow\quad
j'(V_{mp})=-\frac{J_{mp}}{V_{mp}} .
$$

I keep the busbar at $V_{mp}$. A point of the junction then sits at $V_{mp}+\delta$, where $\delta$ is the ohmic drop between that point and the busbar. Its current density is, to first order,

$$
j(V_{mp}+\delta)=J_{mp}\left(1-\frac{\delta}{V_{mp}}\right).
$$

Averaging over the patch, I find the fractional loss of current at fixed voltage, which is also the fractional loss of power:

$$
f_{res}=\frac{\langle\delta\rangle}{V_{mp}} .
$$

Readjusting the terminal voltage does not alter this first-order result. The slope of the power against terminal voltage, taken at $V_{mp}$, is itself of first order in $\delta$. With a nonzero negative curvature at the maximum, the best voltage shifts by a first-order amount, and the power gained is of second order.

Since $\delta$ is already a first-order quantity, I may calculate it with the unperturbed current density $J_{mp}$. It is the sum of three drops.

**Sheet drop.** Let $x$ run from one finger to the next, and let $\phi(x)$ be the potential of the sheet relative to its edge at the finger. I choose the sign so that drops are positive; the opposite cell polarity reverses currents and potentials together. Charge conservation with Ohm's law gives

$$
\phi''=-\rho_{sh}J_{mp},\qquad \phi(0)=\phi(s)=0,
$$

with the solution

$$
\phi(x)=\frac{\rho_{sh}J_{mp}}{2}\,x(s-x).
$$

Its mean is

$$
\langle\phi\rangle=\frac{1}{s}\,\frac{\rho_{sh}J_{mp}}{2}\left(\frac{s^3}{2}-\frac{s^3}{3}\right)=\frac{\rho_{sh}J_{mp}s^2}{12}.
$$

**Finger drop.** Now let $y$ run from the busbar outwards. The finger receives $J_{mp}s$ per unit length, so its potential $\psi$ relative to the busbar obeys

$$
\psi''=-rJ_{mp}s,\qquad \psi(0)=0,\qquad \psi'(L)=0,
$$

and hence

$$
\psi(y)=rJ_{mp}s\left(Ly-\frac{y^2}{2}\right),\qquad
\langle\psi\rangle=rJ_{mp}s\left(\frac{L^2}{2}-\frac{L^2}{6}\right)=\frac{rJ_{mp}sL^2}{3}.
$$

**Contact drop.** The current density through an evenly loaded contact is $J_{mp}s/w$. The drop is $\rho_cJ_{mp}s/w$ at every position along the finger.

**Sum.** Division of the three mean drops by $V_{mp}$ gives $f_{sheet}$, $f_{finger}$ and $f_{contact}$. The shaded strip removes a current $J_{mp}w$ per unit length at voltage $V_{mp}$, which adds $w/s$.

**Optimum for sheet and shading.** I split the shading loss into two equal parts and use the inequality between arithmetic and geometric means for three positive numbers:

$$
\alpha s^2+\frac{w/2}{s}+\frac{w/2}{s}\;\ge\;3\left(\frac{\alpha w^2}{4}\right)^{1/3}.
$$

The product on the right does not contain $s$, so the bound is the same for every pitch. Equality holds when the three numbers are equal, $\alpha s^2=(w/2)/s$, and this is again

$$
s_0^3=\frac{w}{2\alpha}=\frac{6wV_{mp}}{\rho_{sh}J_{mp}} .
$$

The sheet loss is then half the shading loss, and the smallest sum of the two is

$$
f_{min}=\frac{3w}{2s_0}=3\left(\frac{\rho_{sh}J_{mp}w^2}{48V_{mp}}\right)^{1/3}.
$$

**Optimum with all four terms.** I compare the loss at an arbitrary pitch $s$ with that at a candidate $s_1$:

$$
f(s)-f(s_1)=(s-s_1)\left[\alpha(s+s_1)+B-\frac{w}{s\,s_1}\right].
$$

If $s_1$ is a minimum, the difference cannot change sign there. The bracket must therefore vanish at $s=s_1$, which means $B=w/s_1^2-2\alpha s_1$. The left side of $2\alpha s_1^3+Bs_1^2=w$ grows steadily from zero, so such an $s_1$ exists and is unique. Putting this $B$ back into the difference yields

$$
f(s)-f(s_1)=(s-s_1)^2\left[\alpha+\frac{w}{s\,s_1^2}\right]\ge 0 .
$$

So $s_1$ is the global minimum. The same line gives the penalty for any other pitch.

## Numbers for the model cell

The ITO has the given sheet resistance of 60 ohm/sq. The other parameters are assumed values of the model:

| Assumed parameter | Value |
|---|---|
| $J_{mp}$ | 37 mA/cm² |
| $V_{mp}$ | 0.63 V |
| $w$ | 0.04 mm |
| $L$ | 8 mm |
| $r$ | 1 Ω/cm |
| $\rho_c$ | 0.001 Ω cm² |

Sheet and shading alone give $s_0=$ 1.90 mm and a combined loss of 3.17 %. With all four terms, the cubic gives $s_1=$ 1.75 mm. The losses at $s_1$ are:

| Term | Fractional loss |
|---|---|
| Sheet | 0.902 % |
| Finger | 0.220 % |
| Contact | 0.257 % |
| Shading | 2.28 % |
| Sum | 3.66 % |

The balance from route one holds in the table: twice the sheet loss plus the finger and contact losses equals the shading loss. If I print at $s_0$ instead of $s_1$, the square formula of route two gives an extra loss of 0.020 % of the reference power. The simple cube-root rule therefore costs this model cell less than a tenth of a percent of its reference power, although it gives a wider pitch.

## What each route assumes

**Shared premises.** Both routes use uniform illumination, ohmic materials, a busbar at one potential, lateral current in the ITO alone, and sheet current perpendicular to the fingers. Both spread the contact current evenly over $w$ and drop products of losses. I can put numbers on several of these premises.

*Current along the fingers.* The ITO strip belonging to one finger has a conductance $s/\rho_{sh}$ for unit length along the finger, against $1/r$ for the metal. At $s_1$ their ratio $rs_1/\rho_{sh}$ is 0.29 %.

*Collecting width.* If current enters the sheet in the open gap alone, its heat contains $(s-w)^3$ in place of $s^3$. Sheet and shading loss become

$$
\frac{\alpha(s-w)^3+w}{s},
$$

and setting the derivative to zero gives

$$
(s-w)^2\left(s+\frac{w}{2}\right)=s^3-\frac{3}{2}\,ws^2+\frac{w^3}{2}=s_0^3 .
$$

To first order in $w$ at given $s_0$, the solution is $s=s_0+w/2$. For the model cell, the minimum moves from 1.896 mm to 1.916 mm.

*Even contact current.* Let the ITO under the metal keep the sheet resistance $\rho_{sh}$, and define the transfer length $L_T=\sqrt{\rho_c/\rho_{sh}}$. With $x$ measured from the centre line of the finger, the sheet current $i$ per unit finger length obeys $i''=i/L_T^2$, with $i(0)=0$ and $|i|=J_{mp}s/2$ at the edges. Thus $i\propto\sinh(x/L_T)$. Adding the heat in the contact and in the sheet below it multiplies $f_{contact}$ by

$$
u\coth u,\qquad u=\frac{w}{2L_T}.
$$

This factor tends to unity for $u\to0$ and is 1.08 for the model cell.

*Strip under the metal.* Both routes give it no net current. If it remains a dark diode at $V_{mp}$, and the illuminated current is the photocurrent $J_L$ minus the same dark current, the strip draws $J_L-J_{mp}$. Compared with an illuminated strip, the loss is then $J_L$ per unit area. The shading term becomes $(J_L/J_{mp})\,w/s$, and $s_0^3$ grows by the factor $J_L/J_{mp}$.

**Route one alone.** It fixes a uniform current density and a mean junction voltage $V_{mp}$. The loss appears as a terminal voltage lowered to $V_{mp}-\langle\delta\rangle$. Given these premises, the heat balance needs no slope $j'(V)$ and no expansion in the voltage drop.

**Route two alone.** It needs a differentiable $j(V)$, an interior power maximum with nonzero curvature, and small drops. It does not prescribe the current distribution: uniform current is the zeroth order of the expansion.

I can connect the two by lowering the terminal voltage in route two to $V_{mp}-\langle\delta\rangle$. The junction voltages then average to $V_{mp}$, and their deviations $\eta=\delta-\langle\delta\rangle$ cancel from the mean current at first order. The current stays at $J_{mp}$ and the loss moves into the voltage, as in route one.

The curvature of $j$ adds the fractional loss $-j''\langle\eta^2\rangle/(2J_{mp})$. For an assumed exponential diode of ideality one, with $V_T=k_BT/q$, the relation $j''=j'/V_T$ turns this into $\langle\eta^2\rangle/(2V_{mp}V_T)$. The sheet and finger profiles depend on different coordinates, so their variances add:

$$
\langle\eta^2\rangle=\frac{\langle\phi\rangle^2+\langle\psi\rangle^2}{5}.
$$

At 300 K and pitch $s_1$, this curvature term is 1.5 % of the first-order resistive loss.